## Problem

Sites lie on a line at \(x_j=jb\). Their energies alternate between \(+D\) and \(-D\), with \(D>0\). Neighbouring sites are joined by a hopping element \(-t\), with \(t>0\). The cell holds two sites, has length \(2b\), and contains two electrons, which fill the lower band with both spins.

The electrons are independent: each feels the same total static field \(F\), and there is no self-consistent response of the potential. The position operator is diagonal in the site basis, with values \(x_j\). In Hartree atomic units the electron has charge \(-1\), so the field adds \(+Fx\) to the Hamiltonian. The susceptibility is \(\chi=dP/dF\) at \(F=0\), where \(P\) is the dipole moment per unit length. With \(4\pi\varepsilon_0=1\) it has the dimension of an area.

1. Find the two-band Hamiltonian \(H(k)\) and the gap \(G\).
2. Set up and solve the equation for the derivative of the occupied state with respect to \(k\).
3. Use that solution as the source of the field response, and write \(\chi\) as an integral over \(k\).
4. The gap is reduced by lowering \(D\) at fixed \(t\) and \(b\). With what power of \(G\) does \(\chi\) grow, with what coefficient, and under what condition?
5. Evaluate \(\chi\) for \(t=0.1\) hartree, \(b=2.5\) bohr, \(D=0.02\) hartree, and again for half that gap.

## Hints

**For 1.** Write the Bloch state as \(\psi_j=e^{ikx_j}u_j\) with the true site position in the phase. The square of \(H(k)\) is simple.

**For 2.** Differentiate the eigenvalue equation and project it on the empty band. The component of the derivative along the occupied state depends on an arbitrary phase and is not needed.

**For 3.** Differentiate \(e^{ikx_j}u_j\) with respect to \(k\) to see how \(x\) acts between bands.

**For 4.** Take \(\cos kb\) as the integration variable and measure it in units of \(D/2t\). Then enclose the remaining integral between two simple ones.

## Solution

### 1. Bands

Each site has neighbours at distances \(+b\) and \(-b\). Their phases relative to the site are \(e^{\pm ikb}\), so the element between the two kinds of site is \(-t(e^{ikb}+e^{-ikb})=-2t\cos kb\). Hence

\[
H(k)=D\,\sigma_z-2t\cos(kb)\,\sigma_x .
\]

The matrices \(\sigma_z\) and \(\sigma_x\) anticommute and each squares to one, so the cross terms in \(H^2\) cancel:

\[
H^2=E^2\,\mathbb 1,\qquad E=\sqrt{D^2+4t^2\cos^2 kb}.
\]

The bands are \(\pm E\). Their separation \(2E\) is smallest where \(\cos kb=0\), at the zone edge \(k=\pi/(2b)\), so \(G=2D\).

The zone has length \(2\pi/(2b)=\pi/b\), and we take \(0\le k\le\pi/b\). Shifting \(k\) by \(\pi/b\) reverses the sign of the off-diagonal element. This amounts to changing the sign of the amplitude on one kind of site, which leaves all the quantities below unchanged.

### 2. The d/dk equation

Let \(|u\rangle\) be the occupied state, with energy \(\varepsilon_v=-E\), and \(|c\rangle\) the empty state, with energy \(+E\). Let \(P_c=|c\rangle\langle c|\). Differentiating \((H-\varepsilon_v)|u\rangle=0\) gives

\[
(H-\varepsilon_v)\left|\frac{du}{dk}\right\rangle=-\left(\frac{dH}{dk}-\frac{d\varepsilon_v}{dk}\right)|u\rangle .
\]

Now apply \(P_c\). It commutes with \(H\), and \(P_c|u\rangle=0\) removes the term with \(d\varepsilon_v/dk\). Writing \(|u'\rangle=P_c|du/dk\rangle\),

\[
(H-\varepsilon_v)|u'\rangle=-P_c\frac{dH}{dk}|u\rangle .
\]

On the empty band \(H-\varepsilon_v\) is the number \(E-(-E)=2E\), so

\[
|u'\rangle=-\frac{1}{2E}\,|c\rangle\langle c|\frac{dH}{dk}|u\rangle,\qquad \frac{dH}{dk}=2tb\sin(kb)\,\sigma_x .
\]

The matrix element of \(\sigma_x\) is still needed. Since \(\sigma_x|u\rangle\) has unit length and the two states form a complete basis,

\[
|\langle c|\sigma_x|u\rangle|^2=1-\langle u|\sigma_x|u\rangle^2 .
\]

The projector on the lower band is \(|u\rangle\langle u|=\tfrac12(1-H/E)\). Its trace with \(\sigma_x\) gives \(\langle u|\sigma_x|u\rangle=2t\cos(kb)/E\), because \(\sigma_x^2\) has trace 2. Therefore

\[
|\langle c|\sigma_x|u\rangle|^2=\frac{E^2-4t^2\cos^2kb}{E^2}=\frac{D^2}{E^2}.
\]

The length \(X\) of the solution follows:

\[
X=\sqrt{\langle u'|u'\rangle}=\frac{2tb|\sin kb|}{2E}\,\frac{D}{E}=\frac{Dtb|\sin kb|}{E^2}.
\]

### 3. The field response

Differentiating \(\psi_j=e^{ikx_j}u_j\) and solving for the term with \(x_j\),

\[
x_j\psi_j=-i\frac{d\psi_j}{dk}+e^{ikx_j}\,i\frac{du_j}{dk}.
\]

Take the overlap with an empty-band Bloch state at any wave vector. The first term gives the derivative of an overlap between different bands, which is zero for all \(k\). The second is a Bloch function at the same \(k\). Between the bands, \(x\) therefore acts on \(|u\rangle\) as \(i\,d/dk\), and its empty-band part is \(i|u'\rangle\). The part of \(x\) within the occupied band mixes filled states among themselves and leaves the density matrix of a full band unchanged.

Let \(|u_F\rangle\) be the empty-band part of the derivative of the state with respect to \(F\). First-order perturbation theory with \(+Fx\) gives

\[
(H-\varepsilon_v)|u_F\rangle=-i|u'\rangle
\quad\Longrightarrow\quad
|u_F\rangle=-\frac{i|u'\rangle}{2E}.
\]

The dipole of one electron is \(-\langle x\rangle\). Its derivative with respect to \(F\) is

\[
-2\,\mathrm{Re}\,\langle iu'|u_F\rangle=+\frac{2\langle iu'|iu'\rangle}{2E}=\frac{X^2}{E}.
\]

The minus sign of the charge and that of the first-order response combine to a positive result. Two electrons give \(2X^2/E\) at each \(k\). Averaging over the zone gives the response per cell, and dividing by \(2b\) gives that per unit length:

\[
\chi=\frac{1}{2b}\,\frac{b}{\pi}\int_0^{\pi/b}\frac{2X^2}{E}\,dk .
\]

With \(\theta=kb\) and the expression for \(X\),

\[
\chi=\frac{bt^2D^2}{\pi}\int_0^{\pi}\frac{\sin^2\theta\,d\theta}{(D^2+4t^2\cos^2\theta)^{5/2}} .
\]

### 4. Dependence on the gap

Put \(y=\cos\theta\). Then \(\sin^2\theta\,d\theta\) becomes \(\sqrt{1-y^2}\,dy\), with \(y\) running from \(-1\) to \(1\). Next put \(y=\delta s\), where

\[
\delta=\frac{D}{2t}=\frac{G}{4t}.
\]

Now \(4t^2y^2=D^2s^2\), so the denominator is \(D^5(1+s^2)^{5/2}\), and

\[
\chi=\frac{bt^2D^2}{\pi}\,\frac{\delta}{D^5}\,J=\frac{bt}{2\pi D^2}\,J,\qquad
J=\int_{-1/\delta}^{1/\delta}\frac{\sqrt{1-\delta^2s^2}}{(1+s^2)^{5/2}}\,ds .
\]

Two integrals over all \(s\) are needed. With \(s=\tan\varphi\) and then \(w=\sin\varphi\),

\[
\int_{-\infty}^{\infty}\frac{ds}{(1+s^2)^{5/2}}=\int_{-1}^{1}(1-w^2)\,dw=\frac43,
\qquad
\int_{-\infty}^{\infty}\frac{s^2\,ds}{(1+s^2)^{5/2}}=\int_{-1}^{1}w^2\,dw=\frac23 .
\]

The root in \(J\) is at most 1 and the range is finite, so \(J<4/3\). For a lower bound, use \(\sqrt{1-z}\ge 1-z\) for \(0\le z\le1\), with \(z=\delta^2s^2\). Outside the range of \(J\) the function \(1-\delta^2s^2\) is negative, so extending its integral to all \(s\) lowers the value further. Hence \(J>\frac43-\frac23\delta^2\).

Defining \(R=3J/4\) and inserting \(D=G/2\),

\[
\boxed{\;\chi=\frac{8tb}{3\pi G^2}\,R(\delta),\qquad 1-\frac{\delta^2}{2}<R(\delta)<1\;}
\]

As \(G\to0\), \(R\to1\), and \(\chi\) grows as \(G^{-2}\) with coefficient \(8tb/(3\pi)\). The condition is \(G\ll4t\). Both the integrand and the range of \(J\) shrink as \(\delta\) increases, so \(\chi G^2\) rises steadily towards its limit as the gap closes.

The power can be traced to the zone edge. There \(X=tb/D=2tb/G\), so \(X^2\) contributes \(G^{-2}\), and the energy denominator contributes \(G^{-1}\). The response is large where \(|2t\cos kb|<D\), a range of half-width about \(G/(4tb)\), which contributes \(G^{+1}\). The product is \(G^{-2}\). In the small-gap limit this range is \(|s|<1\), or \(|w|<1/\sqrt2\), and its share of \(\chi\) is

\[
\frac34\int_{-1/\sqrt2}^{1/\sqrt2}(1-w^2)\,dw=\frac34\cdot\frac{5}{3\sqrt2}=\frac{5}{4\sqrt2}\approx0.884 .
\]

Linear response also needs a small admixture of the empty state, \(F\sqrt{\langle u_F|u_F\rangle}\ll1\). At the zone edge this reads \(2tbF/G^2\ll1\), so the usable field shrinks as \(G^2\). At \(G=0\) the chain is a metal and this treatment no longer applies.

### 5. Numbers

The gap is \(G=0.04\) hartree and \(\delta=0.04/0.4=0.1\). The leading formula gives

\[
\frac{8(0.1)(2.5)}{3\pi(0.04)^2}=\frac{2}{0.01508}=132.6\ \text{bohr}^2 .
\]

The integral gives \(R=0.9975\), inside the bounds 0.995 and 1, so \(\chi=132.3\) bohr², or 0.3705 nm². The leading formula is about 0.25% above this value.

At the zone edge \(X=0.1\times2.5/0.02=12.5\) bohr, and the field solution has length \(12.5/0.04=312.5\) bohr/hartree. The linear regime therefore requires \(F\ll1/312.5=0.0032\) atomic units.

At half the gap, \(G=0.02\) hartree, \(\chi=530.2\) bohr². The growth factor is 4.008. It slightly exceeds 4 because \(R\) rises from 0.9975 to 0.9994.

The numerical check also obtains \(\chi\) without Bloch states, from the dipoles of long open chains in weak fields \(\pm F\). Subtracting the responses of two lengths removes the end contributions. The result is 132.3 bohr² at the first gap and 530.2 bohr² at the second.

The local exponent \(d\ln\chi/d\ln G\) shows where the inverse-square law sets in:

| \(G\) (hartree) | \(\chi\) (bohr²) | \(R\) | exponent |
|---|---|---|---|
| 0.40 | 1.031 | 0.777 | −2.42 |
| 0.16 | 7.935 | 0.957 | −2.09 |
| 0.04 | 132.3 | 0.997 | −2.01 |
| 0.01 | 2122 | 1.000 | −2.00 |

In the first row \(G=4t\), and the condition for the law is not met.

## Variation 1: a large gap

**Question.** What replaces the law when \(G\gg4t\)?

**Solution.** Now \(E\) is close to \(D\) throughout the zone. Replacing the denominator of the \(\theta\) integral by \(D^5\), and using \(\int_0^\pi\sin^2\theta\,d\theta=\pi/2\),

\[
\chi\to\frac{bt^2D^2}{\pi}\,\frac{\pi}{2D^5}=\frac{bt^2}{2D^3}=\frac{4bt^2}{G^3}.
\]

The factors \(X^2\propto G^{-2}\) and \(1/E\propto G^{-1}\) remain, but the whole zone now contributes, so no factor \(G^{+1}\) comes from a narrowing range of \(k\). For \(G=4\) hartree, with \(t\) and \(b\) as before, the formula gives \(1.563\times10^{-3}\) bohr². The full calculation gives \(1.553\times10^{-3}\) bohr², with local exponent −2.99. The formula is 0.6% too high relative to the full value.

## Variation 2: phases tied to cells

**Question.** Suppose both sites of a cell are given the same Bloch phase, so that the off-diagonal element becomes \(-t(1+e^{-2ikb})\). The bands are unchanged. What happens to \(\chi\) if the d/dk solution is used as before?

**Solution.** The new element equals \(e^{-ikb}(-2t\cos kb)\), so the new state is \(W|u\rangle\) with \(W=\mathrm{diag}(1,e^{ikb})\). Its derivative is

\[
\frac{d}{dk}\bigl(W|u\rangle\bigr)=W\left(\left|\frac{du}{dk}\right\rangle+ib\,\Pi|u\rangle\right),
\]

where \(\Pi\) projects on the second site. The extra term appears because \(i\,d/dk\) now represents the cell position, which places both sites at one point.

The original \(H(k)\) is real, so \(|u\rangle\) and \(|c\rangle\) can be chosen real. The old term then has a real overlap with \(|c\rangle\) and the new one an imaginary overlap, and their squares add. Since \(\Pi=\tfrac12(1-\sigma_z)\), the new overlap has magnitude \(\tfrac b2|\langle c|\sigma_z|u\rangle|\). The argument used for \(\sigma_x\), with \(\langle u|\sigma_z|u\rangle=-D/E\), gives \(|\langle c|\sigma_z|u\rangle|=2t|\cos kb|/E\). Thus \(X^2\) increases by \(b^2t^2\cos^2(kb)/E^2\), and

\[
\Delta\chi=\frac{bt^2}{\pi}\int_0^\pi\frac{\cos^2\theta}{E^3}\,d\theta .
\]

This is positive, so \(\chi\) comes out too large. In the worked example it becomes 137.6 instead of 132.3 bohr², an error of 4.0% relative to the correct value, which the open chains confirm.

The leading small-gap law survives. From \(4t^2\cos^2\theta\le E^2\) and \(E\ge D\),

\[
\Delta\chi\le\frac{b}{4\pi}\int_0^\pi\frac{d\theta}{E}\le\frac{b}{4D}=\frac{b}{2G},
\]

so \(G^2\Delta\chi\to0\) as the gap closes. Agreement with the inverse-square law therefore does not show that the site positions were treated correctly; the value at a finite gap does.

## What the check program prints

The program is published apart. Its output:

```
hopping t = 0.100 hartree
site spacing b = 2.50 bohr
site energy D = 0.020 hartree
gap G = 0.040 hartree
delta = G/(4t) = 0.1000 (no unit)
zone-edge k = 0.62832 1/bohr
half-width of active k range G/(4tb) = 0.0400 1/bohr
zone-edge length of d/dk solution = 12.5000 bohr
zone-edge length of field solution = 312.500 bohr/hartree
zone-edge dipole response per cell = 15625.00 bohr^3
share of chi from |2t cos(kb)| < D = 0.8852
small-gap limit of that share = 0.8839
leading formula 8tb/(3 pi G^2) = 132.6291 bohr^2
R(delta) from the integral = 0.997461
lower bound 1 - delta^2/2 = 0.995000
chi from d/dk and field equations = 132.2924 bohr^2
chi converted = 0.3705 nm^2
polarizability per cell 2b chi = 661.462 bohr^3
open chains: 200 and 240 cells, F = 2.0e-07 a.u.
chi from open chains = 132.2924 bohr^2
half gap G/2 = 0.020 hartree
chi at half gap, d/dk = 530.1832 bohr^2
chi at half gap, open chains = 530.1833 bohr^2
growth on halving the gap, open chains = 4.00766
chi with cell-based phases (wrong) = 137.6069 bohr^2
error of cell-based phases = 4.02 percent
limit of chi G^2, 8tb/(3 pi) = 0.212207 bohr^2 hartree^2
gap (hartree) | chi (bohr^2) | chi G^2 (bohr^2 hartree^2) | R | local exponent
4.000 | 0.00155282 | 0.024845 | 0.117080 | -2.9876
0.400 | 1.03061 | 0.164897 | 0.777060 | -2.4218
0.160 | 7.93486 | 0.203132 | 0.957239 | -2.0897
0.080 | 32.8124 | 0.209999 | 0.989598 | -2.0215
0.040 | 132.292 | 0.211668 | 0.997461 | -2.0051
0.020 | 530.183 | 0.212073 | 0.999372 | -2.0013
0.010 | 2121.73 | 0.212173 | 0.999843 | -2.0003
0.001 | 212206 | 0.212206 | 0.999998 | -2.0000
large-gap formula 4bt^2/G^3 at G = 4.0 hartree: 0.0015625 bohr^2
finished without a failed check
```
